Dear colleague, the density of states of a Kane band with four ellipsoidal valleys follows from counting the wave vectors inside constant-energy ellipsoids. I derive it here for the conduction band of a model of PbSe, then turn it into a rule that takes you from an electron density to a Fermi energy.

## 1. Premises and conventions

The energy $E$ is measured upwards from the conduction-band minimum. In each valley the wave vector $\mathbf k$ is measured from the L point, with axis 3 along the valley's own $\langle111\rangle$ direction and axes 1 and 2 perpendicular to it. The density of states $g(E)$ is the number of states per unit volume and unit energy. It includes the twofold spin degeneracy and all $M$ valleys.

The valleys are identical apart from their orientation, and they obey

$$E(1+\alpha E)=\sum_{i=1}^{3}\frac{\hbar^2k_i^2}{2m_i},\qquad \alpha\ge 0. \tag{1}$$

I also assume that their occupied ellipsoids do not overlap, and that no other band contributes in the energy range considered.

The masses $m_i$ are band-edge masses. To see this, differentiate (1) once with respect to $k_i$:

$$(1+2\alpha E)\frac{\partial E}{\partial k_i}=\frac{\hbar^2k_i}{m_i}.$$

A second differentiation, evaluated at $\mathbf k=0$, where $E=0$ and $\partial E/\partial k_i=0$, gives $\partial^2E/\partial k_i^2=\hbar^2/m_i$.

**Why $M=4$.** The rock-salt lattice is face-centred cubic. With cubic lattice constant $a$, its reciprocal vectors are $(2\pi/a)(h,k,l)$ with $h,k,l$ all even or all odd. The eight L points are $(\pi/a)(\pm1,\pm1,\pm1)$. Opposite points differ by $(2\pi/a)(\pm1,\pm1,\pm1)$, which is a reciprocal vector, so they are equivalent. Points that are not opposite differ by a vector with both even and odd indices, so they are inequivalent. Four distinct valleys remain. The eight half-ellipsoids inside the first Brillouin zone join into four complete ones when translated by reciprocal vectors.

## 2. Where $\alpha$ comes from

Take a conduction and a valence band separated by a gap $E_g>0$, each twofold degenerate, and coupled linearly in $\mathbf k$. With zero energy at midgap, the model Hamiltonian is

$$H=\begin{pmatrix}\tfrac12E_g\,\mathbb 1 & \sum_i\hbar v_ik_i\sigma_i\\[2pt] \sum_i\hbar v_ik_i\sigma_i & -\tfrac12E_g\,\mathbb 1\end{pmatrix},$$

where the $\sigma_i$ are Pauli matrices and the $v_i$ are constant velocities. Terms quadratic in $\mathbf k$ are left out by premise.

Now square $H$. The off-diagonal blocks cancel, because the two gap terms have opposite signs. In the diagonal blocks, $\sigma_i\sigma_j+\sigma_j\sigma_i=2\delta_{ij}\mathbb 1$ removes the cross terms. Hence

$$H^2=\Big(\tfrac14E_g^2+\sum_i\hbar^2v_i^2k_i^2\Big)\mathbb 1 .$$

Every eigenvalue is therefore plus or minus the square root of the bracket. Since $H$ has zero trace and four eigenvalues, two carry each sign. The two positive ones are the spin-degenerate conduction states.

Setting the positive eigenvalue equal to $E+\tfrac12E_g$ and squaring gives

$$E^2+E_gE=\sum_i\hbar^2v_i^2k_i^2 .$$

Division by $E_g$ reproduces (1), with

$$\alpha=\frac1{E_g},\qquad m_i=\frac{E_g}{2v_i^2}. \tag{2}$$

In this two-band model the relation between $\alpha$ and the gap is an equality. The next three steps need no more than (1), so they hold for any $\alpha\ge0$. The eigenvalues are symmetric about midgap, so in this model the same results apply to holes, with energy measured downwards from the valence-band maximum.

## 3. Counting the states

Define

$$\gamma(E)=E(1+\alpha E),\qquad \gamma'(E)=1+2\alpha E .$$

For $E\ge0$ the derivative is positive, so $\gamma$ rises with $E$. The states of one valley with energy up to $E$ are then those inside the ellipsoid $\sum_i\hbar^2k_i^2/2m_i=\gamma(E)$, whose semi-axes are

$$k_i^{\max}=\frac{\sqrt{2m_i\gamma(E)}}{\hbar}. \tag{3}$$

An ellipsoid has volume $4\pi/3$ times the product of its semi-axes. With the density-of-states mass of one valley,

$$m_d=(m_1m_2m_3)^{1/3},$$

the enclosed volume in $\mathbf k$ space is

$$\Omega(E)=\frac{4\pi}{3}\left(\frac{2m_d\,\gamma(E)}{\hbar^2}\right)^{3/2}.$$

For a crystal of volume $V$ with periodic boundary conditions there is one allowed wave vector per volume $(2\pi)^3/V$. In the limit of large $V$, the number inside the ellipsoid is $V\Omega/(2\pi)^3$. Multiply by 2 for spin and by $M$ for the valleys, then divide by $V$:

$$N(E)=\frac{2M\,\Omega(E)}{(2\pi)^3}=\frac{M}{3\pi^2}\left(\frac{2m_d\,\gamma(E)}{\hbar^2}\right)^{3/2}. \tag{4}$$

## 4. The density of states

By definition $g=dN/dE$. The chain rule applied to $\gamma^{3/2}$ gives $\tfrac32\gamma^{1/2}\gamma'$, and therefore

$$\boxed{\,g(E)=\frac{M(2m_d)^{3/2}}{2\pi^2\hbar^3}\,\sqrt{E(1+\alpha E)}\;(1+2\alpha E)\,},\qquad E\ge0. \tag{5}$$

Below the band edge, and within the gap, $g=0$. For one isotropic valley, set $M=1$ and $m_d=m^*$.

Please keep one convention in view when you compare masses. Here $m_d$ belongs to one valley and $M$ stands separately. If the valley number is absorbed into the mass, the combined mass is $M^{2/3}m_d$, and the prefactor $M$ must then be dropped.

A second route confirms (5) and shows the origin of its two factors. Introduce scaled wave vectors $q_i=k_i\sqrt{m_d/m_i}$. The volume element is unchanged, because $m_1m_2m_3=m_d^3$, and the ellipsoid becomes a sphere with $\gamma(E)=\hbar^2q^2/2m_d$. A shell of thickness $dq$ holds $2M\cdot4\pi q^2dq/(2\pi)^3$ states per unit volume, so

$$g=\frac{M q^2}{\pi^2}\left(\frac{dE}{dq}\right)^{-1},\qquad \frac{dE}{dq}=\frac{\hbar^2q}{m_d(1+2\alpha E)} .$$

Inserting the slope leaves $g=Mm_dq(1+2\alpha E)/(\pi^2\hbar^2)$. With $q=\sqrt{2m_d\gamma}/\hbar$ this is (5). The square root measures the radius of the sphere, and the factor $1+2\alpha E$ records how much the band has flattened relative to a parabola at the same $q$.

## 5. From $\sqrt E$ to $E^2$

Take $\alpha>0$ and write $x=\alpha E$. Apart from a constant, the density of states is

$$F(x)=\sqrt{x(1+x)}\,(1+2x).$$

For $x\to0$ both brackets tend to 1, and $F\to\sqrt x$. For $x\to\infty$ the root tends to $x$ and the last factor to $2x$, so $F\to2x^2$. In the original variables,

$$g\to\frac{M(2m_d)^{3/2}}{2\pi^2\hbar^3}\sqrt E\quad(\alpha E\to0),\qquad g\to\frac{M(2m_d\alpha)^{3/2}}{\pi^2\hbar^3}E^2\quad(\alpha E\to\infty).$$

The two asymptotes meet where $\sqrt x=2x^2$, that is, at

$$E_\times=\frac{2^{-2/3}}{\alpha}.$$

The numerical factor is 0.630. At this energy $F$ itself is 2.89 times the common value of the asymptotes.

The local power law changes gradually. Taking the logarithm of $F$ and differentiating gives

$$s(x)=\frac{d\ln F}{d\ln x}=\frac12+\frac{x}{2(1+x)}+\frac{2x}{1+2x}.$$

Both fractions rise with $x$, so $s$ climbs steadily from $1/2$ to 2. It reaches the midpoint $5/4$ where $6x^2+x-3=0$, whose positive root is $x=$ 0.629. The meeting point of the asymptotes and the midpoint of the exponent thus both place the change of regime at a fixed fraction of $1/\alpha$.

## 6. What happens when the gap closes

In the two-band model, (2) allows the masses to be replaced by velocities. With $\bar v=(v_1v_2v_3)^{1/3}$ one has $m_d=E_g/2\bar v^2$, and (5) becomes

$$g(E)=\frac{M}{2\pi^2\hbar^3\bar v^3}\sqrt{E(E+E_g)}\,(2E+E_g). \tag{6}$$

Let $E_g\to0$ at fixed velocities. The result is

$$g(E)\to\frac{M E^2}{\pi^2\hbar^3\bar v^3},$$

which is the density of states of $M$ spin-degenerate linear cones. The $\sqrt E$ region has disappeared, because its upper limit scales with $E_g$. The band-edge masses vanish in the same limit, so for a gapless band (6) is the form to use.

## 7. From your electron density to the Fermi energy

At zero temperature the conduction states are filled up to the Fermi energy $E_F$, also measured from the band edge. The electron density is then $n=N(E_F)$. Solving (4) for $\gamma_F=\gamma(E_F)$ gives

$$\gamma_F=\frac{\hbar^2}{2m_d}\left(\frac{3\pi^2n}{M}\right)^{2/3}. \tag{7}$$

What remains is the quadratic equation $\alpha E_F^2+E_F-\gamma_F=0$. For $\alpha>0$ its non-negative root is

$$E_F=\frac{\sqrt{1+4\alpha\gamma_F}-1}{2\alpha}. \tag{8}$$

It follows that $1+2\alpha E_F=\sqrt{1+4\alpha\gamma_F}$. Because $N\propto\gamma^{3/2}$, its derivative is $g=\tfrac32N\gamma'/\gamma$, and at the Fermi energy

$$g(E_F)=\frac{3n}{2\gamma_F}\sqrt{1+4\alpha\gamma_F}. \tag{9}$$

A parabolic band with the same edge masses and the same density has $\alpha=0$. Its Fermi energy is $\gamma_F$, and its density of states there is $3n/2\gamma_F$. For $\alpha>0$ and $n>0$, non-parabolicity therefore lowers the Fermi energy at fixed density and raises the density of states there by the factor $1+2\alpha E_F$.

If you compare the two bands at the same energy instead, (5) gives the larger factor $\sqrt{1+\alpha E}\,(1+2\alpha E)$. The difference arises because the parabolic band must be filled to a higher energy to hold the same number of electrons.

## 8. Illustration: four L valleys in a PbSe model

Take an electron density of 2 × 10¹⁹ cm$^{-3}$ at zero temperature. For the bands I use assumed model parameters: a gap $E_g=$ 0.3 eV, a transverse mass $m_1=m_2=$ 0.04 $m_e$ and a longitudinal mass $m_3=$ 0.07 $m_e$, where $m_e$ is the free-electron mass. The two-band relation supplies $\alpha=1/E_g$. The energies and densities of states below are those of this model.

The calculation runs in this order:

1. The single-valley density-of-states mass is $m_d=$ 0.0482 $m_e$.
2. Equation (7) with $M=4$ gives $\gamma_F=$ 0.221 eV.
3. Equation (8) gives $E_F=$ 0.148 eV, so $\alpha E_F=$ 0.494.
4. Equation (9) gives $g(E_F)=$ 2.70 × 10²⁰ eV$^{-1}$ cm$^{-3}$.

The parabolic band with the same edge masses would have its Fermi energy at 0.221 eV and a density of states there of 1.36 × 10²⁰ eV$^{-1}$ cm$^{-3}$. At equal density, the Kane value is larger by a factor of 1.99. At equal energy $E_F$, the factor is 2.43.

The Fermi energy lies below the crossing energy $E_\times=$ 0.189 eV. The local exponent at $E_F$ is $s=$ 1.16, between the limiting values $1/2$ and 2.

The premise of separate valleys can now be checked. All L points and their equivalents have coordinates that are half-odd multiples of $2\pi/a$, so two different ones are at least $2\pi/a$ apart. Ellipsoids whose longest semi-axis is shorter than $\pi/a$ cannot overlap. With the compiled lattice constant $a=$ 6.124 Å (listed by arXiv:1512.09373), this bound is 0.513 Å$^{-1}$. Equation (3) gives a longest semi-axis of 0.0637 Å$^{-1}$, along the valley axis. The four ellipsoids are separate, and counting each of them once in (4) is justified at this density.